# Wagner–Hauffe doping effect on the oxidation rate

A metal film with a dissolved dopant grows an oxide scale that contains the dopant. The dopant changes the density of the point defects that carry the metal through the scale, and so it changes the growth rate. This page derives the change twice and then puts in numbers for a zinc film with 1 percent Al.

## Conventions and result

The scale is an oxide MO of a divalent metal M. Two types are treated together with a sign $s$:

- $s=+1$: p-type scale, with doubly charged metal vacancies $V_M''$ and holes $h^\bullet$;
- $s=-1$: n-type scale with metal excess, with doubly charged interstitials $M_i^{\bullet\bullet}$ and electrons $e'$.

The symbols are:

- $c$: density of the ionic defect, with diffusivity $D$;
- $n$: density of the electronic carrier, holes or electrons;
- $N$: net donor density, meaning singly charged donors minus singly charged acceptors. A trivalent dopant on a metal site counts $+1$, a monovalent one $-1$;
- $a$: activity of the metal, with chemical potential $\mu=\mu^\circ+k_BT\ln a$;
- $c_0$: defect density of the undoped scale at the same $T$ and $a$.

In equilibrium with MO of unit activity, fixing $a$ at given $T$ also fixes the oxygen activity. The metal diffusivity is proportional to $Dc$. With $D$ unchanged by doping, the ratio of the metal diffusivities with and without dopant is $y=c/c_0$.

**Result.** With $d=N/(2c_0)$ and $\delta=s\,d$,

$$y\,(y-\delta)^2=1,\qquad y>0,\quad y>\delta. \tag{1}$$

The scale thickness $X$ obeys $X\,dX/dt=k$. If the drop of $\mu$ across the scale tends to zero, the ratio of the rate constants with and without dopant is $k/k_0=y$. For a finite drop, $k/k_0$ is an average of $y$, given in (5).

**What (1) says.** For $y>\max(0,\delta)$ the left side rises steadily from 0 without bound, so there is one admissible root. Any other real root has $y<\delta$, which would mean a negative carrier density. Differentiating (1) gives

$$\frac{dy}{d\delta}=\frac{2y}{3y-\delta}>0, \tag{2}$$

with the value $2/3$ at $\delta=0$. Written as $\delta=y-y^{-1/2}$, equation (1) also gives the limits $y/\delta\to1$ for $\delta\to+\infty$ and $y\,\delta^2\to1$ for $\delta\to-\infty$.

| Scale | Dopant | $\delta$ | Effect | Strong doping |
|---|---|---|---|---|
| p-type, vacancies | higher-valent | positive | $y>1$ | $y\simeq \lvert d\rvert$ |
| p-type, vacancies | lower-valent | negative | $y<1$ | $y\simeq 1/d^2$ |
| n-type, interstitials | higher-valent | negative | $y<1$ | $y\simeq 1/d^2$ |
| n-type, interstitials | lower-valent | positive | $y>1$ | $y\simeq \lvert d\rvert$ |

## Route 1: mass action and the chemical-potential integral

**Defect density.** The defect reactions are

$$M(a)\rightleftharpoons M_i^{\bullet\bullet}+2e' \quad (s=-1),\qquad M_M\rightleftharpoons V_M''+2h^\bullet+M(a)\quad (s=+1).$$

For dilute species the law of mass action gives, in both cases,

$$c\,n^2=K\,a^{-s}, \tag{3}$$

where $K$ depends on temperature and on the type of scale, but not on $N$.

Charge neutrality reads $n=2c+N$ for the n-type scale and $n+N=2c$ for the p-type scale. Together,

$$n=2c-sN. \tag{4}$$

Without dopant $n_0=2c_0$, so (3) becomes $4c_0^3=K a^{-s}$. With dopant at the same $a$,

$$c\,(2c-sN)^2=4c_0^3 .$$

Division by $4c_0^3$ gives $y(y-\delta)^2=1$, which is (1).

**Growth rate.** Let $x$ run from the metal to the gas. In local equilibrium the electrochemical potentials of interstitial and electron obey $\eta_i=\mu-2\eta_e$. The electronic conductivity is taken as so high that $\eta_e$ is flat. The interstitial flux, which is the metal flux, is then

$$J=-\frac{Dc}{k_BT}\frac{d\eta_i}{dx}=-\frac{Dc}{k_BT}\frac{d\mu}{dx}.$$

For vacancies, $\eta_V=-\mu-2\eta_h$ with $\eta_h$ flat. The metal flux is minus the vacancy flux, and the two minus signs lead to the same expression for $J$.

In quasi-steady growth $J$ is the same at every $x$. Integration across the scale gives

$$JX=\frac{D}{k_BT}\int_{\rm gas}^{\rm metal}c\,d\mu .$$

With $\Omega$ the oxide volume per metal atom, $dX/dt=\Omega J$, and therefore $k=\Omega JX$.

Now write $c=y\,c_0$. From $4c_0^3=Ka^{-s}$ follows $d\mu=-3s\,k_BT\,dc_0/c_0$, so $c_0\,d\mu$ is proportional to $dc_0$. The common factor cancels in the ratio:

$$\frac{k}{k_0}=\frac{\int y\,dc_0}{\int dc_0}, \tag{5}$$

with both integrals taken between the two interfaces. At each plane $y$ is the root of (1) with the local value $\delta=sN/(2c_0)$, for uniform $N$.

Equation (5) is a plain average of $y$ over the undoped defect density. If the two interface values of $c_0$ approach each other, it gives $k/k_0\to y$. For any drop, $\delta$ has one sign throughout the scale, and by (2) $y$ then lies on one side of 1 throughout. The direction of the effect in the table therefore holds for the rate constant as well.

## Route 2: counting configurations and the internal field

**Defect density.** Take a volume of the scale with $N_b$ net donors, and count the states with $j$ ionic defects. Neutrality fixes the number of carriers, $l=2j-sN_b$.

Let $z_d$ be the statistical weight of one defect, summed over its possible sites, and $z_c$ that of one carrier, summed over its states. For independent, dilute particles of each kind, the weight of $j$ defects in contact with a metal reservoir of activity $a$ is

$$W_j=\frac{(z_d\,a^{-s})^{j}}{j!}\,\frac{z_c^{\,l}}{l!}.$$

The factor $a^{-s}$ is there because an interstitial takes an atom from the reservoir and a vacancy returns one. One more defect brings two more carriers, so

$$\frac{W_{j+1}}{W_j}=\frac{z_d z_c^2a^{-s}}{(j+1)(l+1)(l+2)} .$$

This ratio falls as $j$ rises, so the weights have a single peak, located where the ratio passes 1. In a large volume the added 1 and 2 drop out, and the peak is at

$$j\,l^2=z_dz_c^2a^{-s}. \tag{6}$$

Near the peak the second derivative of $\ln W_j$ is $-(1/j+4/l)$. The relative width is thus below $1/\sqrt{j}$ and vanishes for a large volume, where the peak gives the density.

The right side of (6) does not contain $N_b$. Without dopant it equals $j_0(2j_0)^2$. With $y=j/j_0$ and $l=2j_0(y-\delta)$, equation (6) becomes $y(y-\delta)^2=1$ again.

A small volume shows the counting at work. Take an n-type scale with $j_0=$ 50 and $N_b=$ 50, both assumed, so that $d=$ 0.50. The full sum over $j$ gives a mean of $j/j_0=$ 0.6937, and the cubic gives 0.6974.

**Growth rate.** This time the flux is written with the internal electric field. Let $\psi=e\phi/k_BT$ be the reduced electrostatic potential. The carriers have charge $+s$ and the defects $-2s$, in units of $e$. Highly mobile carriers are in equilibrium with the field, so $\ln n+s\psi$ is constant and

$$s\,\frac{d\psi}{dx}=-\frac1n\frac{dn}{dx}.$$

The defect flux from diffusion and drift is

$$J_d=-D\left(\frac{dc}{dx}-2s\,c\,\frac{d\psi}{dx}\right)=-D\left(1+\frac{4c}{n}\right)\frac{dc}{dx},$$

where $dn=2\,dc$ from neutrality was used. The metal flux is $J=-sJ_d$.

With $n=2c-sN$ the bracket equals $3+2sN/n$. Integration from metal to gas at uniform flux gives

$$k=\Omega JX=s\,\Omega D\left[3\,(c_g-c_m)+sN\ln\frac{n_g}{n_m}\right], \tag{7}$$

where the indexes $m$ and $g$ stand for the metal and gas interfaces.

Choose the metal interface as the reference for $c_0$, $d$ and $y$. Let $q$ be the undoped defect density at the gas interface divided by that at the metal interface, and let $v=c_g/c_0$. Applied at the gas interface, (6) reads

$$v\,(v-\delta)^2=q^3 .$$

Dividing (7) by its value for $N=0$ gives

$$\frac{k}{k_0}=\frac{3(v-y)+2\delta\,\ln\dfrac{v-\delta}{y-\delta}}{3\,(q-1)} . \tag{8}$$

For a vanishing drop, $q\to1$ and $v\to y$. The numerator then changes by $[3+2\delta/(y-\delta)]\,dv=[1+2y/(y-\delta)]\,dv$. The logarithm of the gas-interface condition, differentiated at $q=1$, gives

$$\left(\frac1y+\frac{2}{y-\delta}\right)dv=3\,dq .$$

The numerator thus changes by $3y\,dq$ and the denominator by $3\,dq$. Hence $k/k_0\to y$, as in route 1.

**Agreement at finite drop.** Let $u$ be the local undoped density divided by its value at the metal interface, and let $v$ now be the doped density at the same plane in the same unit. Then $u^3=v(v-\delta)^2$ and the local diffusivity ratio is $v/u$. The integrand of (5) becomes

$$\frac vu\,du=\frac13\left(1+\frac{2v}{v-\delta}\right)dv,$$

which is one third of the bracket in the defect flux of route 2. Equations (5) and (8) are therefore the same result.

## What each route assumes

**Both routes** use these premises:

- One kind of doubly charged ionic defect and one kind of carrier are present besides the dopant.
- The scale is locally neutral, and $N$ is uniform and immobile.
- $D$ is independent of doping and position.
- The carriers are mobile enough for their electrochemical potential to be flat.
- Growth is controlled by transport through a compact scale, with quasi-steady flux.
- The doped and undoped scales have the same metal activity at each interface.

**Route 1** adds the law of mass action with a constant $K$. It also uses local equilibrium between metal atoms, defects and carriers at every plane, because $\mu$ has to be defined throughout the scale.

**Route 2** replaces the equilibrium constant by a count of independent particles in a large volume, with Boltzmann statistics for the carriers. It uses defect equilibrium at the two interfaces. Between them it needs conservation of defects and the Einstein relation between mobility and diffusivity.

## Worked case: a zinc film with Al

A zinc film on a wafer contains 1 percent Al by atoms and is oxidized at 650 K to a ZnO layer. The layer is treated as a model n-type scale with doubly charged zinc interstitials, so $s=-1$. The following values are assumed:

- metal-site density in the scale: 4 × 10²² cm⁻³;
- Al fraction of the metal sites: the same as in the film;
- share of the Al that acts as singly charged donors: 0.1 percent, the rest being electrically neutral;
- undoped interstitial density at the metal interface: 10¹⁶ cm⁻³;
- ratio of undoped interstitial densities, gas interface to metal interface: $q=$ 0.1.

**Step 1, doping parameter.** The donor density is $N=$ 4.00 × 10¹⁷ cm⁻³, which gives $d=N/(2c_0)=$ 20.0 and $\delta=-d$.

**Step 2, diffusivity ratio.** The root of $y(y+d)^2=1$ is $y=$ 0.00250, and the strong-doping form $1/d^2$ gives 0.00250. At the metal interface the interstitial density falls to 2.50 × 10¹³ cm⁻³.

**Step 3, rate constant.** Equation (8) gives $k/k_0=$ 9.25 × 10⁻⁴. This is less than half of $y$ at the metal interface. The reason lies in (5): toward the gas side $c_0$ is smaller, $N/(2c_0)$ is larger, and the local $y$ is smaller. After equal times, the doped scale has 0.0304 times the thickness of the undoped one, if both start from zero.

**Step 4, check of Boltzmann statistics.** With an assumed effective electron mass of 0.3 free-electron masses, the effective density of states is

$$N_c=2\left(\frac{m^*k_BT}{2\pi\hbar^2}\right)^{3/2}.$$

Its value is 1.32 × 10¹⁹ cm⁻³, against an electron density of 4.00 × 10¹⁷ cm⁻³ at the metal interface. With the Fermi level taken from Boltzmann statistics, the Fermi–Dirac integral returns this electron density to within 2 percent.

**Opposite dopant.** The same net density of monovalent dopants in the model scale gives $\delta=+d$. The root is then $y=$ 20.2 at the metal interface, and the growth is faster.

**Large drop.** For strong donor doping of the n-type scale, the local ratio tends to $u^2/d^2$. If also $q\to0$, the average over $u$ from 0 to 1 gives

$$\frac{k}{k_0}\to\frac{1}{3d^2}.$$

The rate constant is then lowered by a factor three more than the metal diffusivity at the metal interface.